# Coulomb and Thermal Energy of an Electron-Cation Pair in a Resist: test program

```python
"""Onsager radius of an electron-cation pair in a dielectric.

Result under test: |U(r)| = k T at r_c = e^2 / (4 pi eps_0 eps_r k T),
about 18.6 nm for eps_r = 3 and T = 300 K.
Symbols: U Coulomb energy (zero at infinity), r separation,
eps_r relative permittivity, T temperature, k Boltzmann constant.
Also tested: escape probability exp(-r_c/r) of a diffusing electron,
and the image charge at a flat dielectric interface.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

NM = 1e-9
e, k_B, eps_0 = const.e, const.k, const.epsilon_0
eps_r, temperature = 3.0, 300.0


def onsager_radius(permittivity, kelvin):
    """Closed formula, in nm."""
    return e**2 / (4*np.pi*eps_0*permittivity*k_B*kelvin) / NM


def separation_work(r):
    """Work in eV to pull the pair from r (nm) to infinity."""
    def force(x):  # eV per nm
        return e / (4*np.pi*eps_0*eps_r*(x*NM)**2) * NM
    return quad(force, r, np.inf, epsabs=1e-13, epsrel=1e-10)[0]


kT = k_B*temperature/e
coulomb_constant = e/(4*np.pi*eps_0)/NM
r_c = onsager_radius(eps_r, temperature)

# Root of the integrated force law against the closed formula.
r_root = brentq(lambda r: separation_work(r) - kT, 1.0, 200.0, xtol=1e-10)
assert abs(r_root/r_c - 1) < 1e-7
assert abs(r_c - 18.6) < 0.05

# Brownian motion in three dimensions, lengths in units of r_c.
# Each step is 5 % of r per axis; this and the sampling set the tolerance.
rng = np.random.default_rng(7)
inner, outer, walkers, rel_step = 0.2, 5.0, 20000, 0.05


def simulated_escape(start):
    pos = np.zeros((walkers, 3))
    pos[:, 0] = start
    escaped = 0
    while len(pos):
        r = np.sqrt((pos**2).sum(axis=1))
        escaped += int((r >= outer).sum())
        alive = (r > inner) & (r < outer)
        pos, r = pos[alive], r[alive]
        diffusion_time = (rel_step*r)**2/2
        drift = -pos*(diffusion_time/r**3)[:, None]
        noise = rng.standard_normal(pos.shape)*(rel_step*r)[:, None]
        pos = pos + drift + noise
    return escaped/walkers


def bounded_escape(start):
    low = np.exp(-1/inner)
    return (np.exp(-1/start) - low)/(np.exp(-1/outer) - low)


escape_sim = simulated_escape(1.0)
escape_formula = bounded_escape(1.0)
assert abs(escape_sim - escape_formula) < 0.017
escape_sim_near = simulated_escape(0.5)
escape_formula_near = bounded_escape(0.5)
assert abs(escape_sim_near - escape_formula_near) < 0.017

# Image charge: film at z < 0, other medium at z > 0, source at z = -h.
h = 10.0
eps_vacuum, eps_silicon = 1.0, 11.7


def image_weight(eps_2):
    return (eps_r - eps_2)/(eps_r + eps_2)


def potential_film(rho, z, eps_2):
    return (1/np.hypot(rho, z + h)
            + image_weight(eps_2)/np.hypot(rho, z - h))/eps_r


def potential_outside(rho, z, eps_2):
    return 2/(eps_r + eps_2)/np.hypot(rho, z + h)


for eps_2 in (eps_vacuum, eps_silicon):
    for rho in (0.0, 4.0, 18.0, 60.0):
        v_in = potential_film(rho, 0.0, eps_2)
        v_out = potential_outside(rho, 0.0, eps_2)
        assert abs(v_in/v_out - 1) < 1e-12
        d = 1e-3
        slope_in = (potential_film(rho, d, eps_2)
                    - potential_film(rho, -d, eps_2))/(2*d)
        slope_out = (potential_outside(rho, d, eps_2)
                     - potential_outside(rho, -d, eps_2))/(2*d)
        assert abs(eps_r*slope_in/(eps_2*slope_out) - 1) < 1e-6


def radius_near_interface(eps_2):
    """Lateral separation with |pair energy| = kT, both at distance h."""
    def excess(r):
        return coulomb_constant*potential_film(r, -h, eps_2) - kT
    return brentq(excess, 1.0, 200.0)


r_vacuum = radius_near_interface(eps_vacuum)
r_silicon = radius_near_interface(eps_silicon)
assert r_silicon < r_c < r_vacuum

# Field of the cation at r_c, and surface charge giving the same field.
field_SI = e/(4*np.pi*eps_0*eps_r*(r_c*NM)**2)
assert abs(field_SI*r_c*NM/kT - 1) < 1e-10
field_MV_cm = field_SI*1e-8
sheet_charge_SI = eps_0*eps_r*field_SI
sheet_uC_cm2 = sheet_charge_SI*1e6*1e-4

# Density of mobile charges whose Debye length equals r_c.


def debye_length(density_SI):
    return np.sqrt(eps_0*eps_r*k_B*temperature/(density_SI*e**2))/NM


log_density = brentq(lambda q: debye_length(10**q) - r_c, 15, 30)
density_debye = 10**log_density*1e-6
assert abs(density_debye*1e-21*4*np.pi*r_c**3 - 1) < 1e-8

# Exposure figures (rough typical values).
wavelength, dose_mJ_cm2, absorption_per_um = 13.5, 30.0, 5.0
photon_eV = const.h*const.c/(wavelength*NM)/e
photons_cm2 = dose_mJ_cm2*1e-3/(photon_eV*e)
absorbed_cm3 = photons_cm2*absorption_per_um*1e4
sheet_number_cm2 = sheet_charge_SI/e*1e-4

thermal_wavelength = const.h/np.sqrt(
    2*np.pi*const.m_e*k_B*temperature)/NM
bohr_nm = const.physical_constants["Bohr radius"][0]/NM

print(f"relative permittivity: {eps_r:.1f}")
print(f"temperature: {temperature:.0f} K")
print(f"e^2/(4 pi eps_0): {coulomb_constant:.5f} eV nm")
print(f"kT: {kT:.6f} eV")
print(f"Onsager radius, formula: {r_c:.3f} nm")
print(f"Onsager radius, root of integrated force: {r_root:.3f} nm")
print(f"Onsager radius: {r_c/bohr_nm:.1f} bohr")
print(f"work to separate from r_c: {separation_work(r_c):.6f} eV")
for r in (3.0, 5.0, r_c):
    print(f"r = {r:.2f} nm: |U| = {separation_work(r):.4f} eV, "
          f"|U|/kT = {separation_work(r)/kT:.3f}, "
          f"escape = {100*np.exp(-r_c/r):.3f} %")
print(f"simulation: inner radius {inner} r_c, outer {outer} r_c, "
      f"{walkers} walkers")
print(f"escape from r_c: simulated {escape_sim:.3f}, "
      f"formula {escape_formula:.3f}")
print(f"escape from r_c/2: simulated {escape_sim_near:.3f}, "
      f"formula {escape_formula_near:.3f}")
print(f"radius at 373 K, permittivity 3: "
      f"{onsager_radius(eps_r, 373.0):.2f} nm")
print(f"radius at 300 K, permittivity 2.4: "
      f"{onsager_radius(2.4, temperature):.2f} nm")
print(f"distance of pair from interface: {h:.1f} nm")
print(f"silicon relative permittivity: {eps_silicon:.1f}")
print(f"image weight, vacuum: {image_weight(eps_vacuum):.3f}")
print(f"image weight, silicon: {image_weight(eps_silicon):.3f}")
print(f"|U| = kT near vacuum surface: {r_vacuum:.2f} nm")
print(f"|U| = kT near silicon without mobile carriers: {r_silicon:.2f} nm")
print(f"cation field at r_c: {field_MV_cm:.5f} MV/cm")
print(f"surface charge for equal field: {sheet_uC_cm2:.5f} uC/cm2")
print(f"same surface charge, as number: {sheet_number_cm2:.3e} cm^-2")
print(f"wavelength: {wavelength:.1f} nm")
print(f"photon energy: {photon_eV:.2f} eV")
print(f"dose: {dose_mJ_cm2:.0f} mJ/cm2")
print(f"incident photons: {photons_cm2:.3e} cm^-2")
print(f"surface charges per incident photon for equal field: "
      f"{sheet_number_cm2/photons_cm2:.2e}")
print(f"absorption coefficient: {absorption_per_um:.1f} per um")
print(f"absorbed photons near top: {absorbed_cm3:.3e} cm^-3")
print(f"charge density with Debye length r_c: {density_debye:.3e} cm^-3")
print(f"ratio of that density to absorbed photons: "
      f"{density_debye/absorbed_cm3:.2e}")
print(f"thermal de Broglie wavelength: {thermal_wavelength:.2f} nm")
print("all good")
```

Running it gives:

```
relative permittivity: 3.0
temperature: 300 K
e^2/(4 pi eps_0): 1.43996 eV nm
kT: 0.025852 eV
Onsager radius, formula: 18.567 nm
Onsager radius, root of integrated force: 18.567 nm
Onsager radius: 350.9 bohr
work to separate from r_c: 0.025852 eV
r = 3.00 nm: |U| = 0.1600 eV, |U|/kT = 6.189, escape = 0.205 %
r = 5.00 nm: |U| = 0.0960 eV, |U|/kT = 3.713, escape = 2.440 %
r = 18.57 nm: |U| = 0.0259 eV, |U|/kT = 1.000, escape = 36.788 %
simulation: inner radius 0.2 r_c, outer 5.0 r_c, 20000 walkers
escape from r_c: simulated 0.436, formula 0.445
escape from r_c/2: simulated 0.161, formula 0.158
radius at 373 K, permittivity 3: 14.93 nm
radius at 300 K, permittivity 2.4: 23.21 nm
distance of pair from interface: 10.0 nm
silicon relative permittivity: 11.7
image weight, vacuum: 0.500
image weight, silicon: -0.592
|U| = kT near vacuum surface: 25.92 nm
|U| = kT near silicon without mobile carriers: 12.68 nm
cation field at r_c: 0.01392 MV/cm
surface charge for equal field: 0.00370 uC/cm2
same surface charge, as number: 2.308e+10 cm^-2
wavelength: 13.5 nm
photon energy: 91.84 eV
dose: 30 mJ/cm2
incident photons: 2.039e+15 cm^-2
surface charges per incident photon for equal field: 1.13e-05
absorption coefficient: 5.0 per um
absorbed photons near top: 1.019e+20 cm^-3
charge density with Debye length r_c: 1.243e+16 cm^-3
ratio of that density to absorbed photons: 1.22e-04
thermal de Broglie wavelength: 4.30 nm
all good
```
